**Q.** I am told that repeating an NMR experiment with shifted pulse phases, and adding the signals, can keep some coherences and remove others. A detector records one complex number at a time. How can adding such numbers tell one coherence from another?

**A.** Different coherences can respond differently to the phase of a pulse, and the sum can exploit that. We first need a label for the response. Take \(K\) spins 1/2 of one nuclear species, set \(\hbar=1\), and let \(F_x,F_y,F_z\) be the total spin components in the rotating frame. Choose basis states with \(F_z|a\rangle=m_a|a\rangle\). A rotation about \(z\) gives

\[
e^{-i\phi F_z}|a\rangle\langle b|e^{i\phi F_z}
=e^{-i(m_a-m_b)\phi}|a\rangle\langle b| .
\]

The integer \(p=m_a-m_b\) is the coherence order. Sorting the matrix elements of the density operator by \(p\) gives a unique decomposition

\[
\sigma=\sum_p\sigma^p,\qquad
e^{-i\phi F_z}\sigma^p e^{i\phi F_z}=e^{-ip\phi}\sigma^p. \tag{1}
\]

Since \(m\) runs from \(-K/2\) to \(K/2\), \(p\) runs from \(-K\) to \(K\). Populations have \(p=0\), and so do coherences between states of equal \(m\).

**Q.** That concerns rotating the state. In the experiment I rotate nothing; I change the phase of a radio-frequency pulse.

**A.** The two are linked, because a phase shift turns the rf field about \(z\). To check the sign, define \(G(\phi)=e^{-i\phi F_z}F_xe^{i\phi F_z}\). With \([F_z,F_x]=iF_y\) and \([F_z,F_y]=-iF_x\),

\[
\begin{aligned}
G'&=-i\,e^{-i\phi F_z}[F_z,F_x]e^{i\phi F_z}
=e^{-i\phi F_z}F_ye^{i\phi F_z},\\
G''&=-i\,e^{-i\phi F_z}[F_z,F_y]e^{i\phi F_z}=-G .
\end{aligned}
\]

The initial values are \(G(0)=F_x\) and \(G'(0)=F_y\), so

\[
e^{-i\phi F_z}F_xe^{i\phi F_z}=F_x\cos\phi+F_y\sin\phi. \tag{2}
\]

The right side is the rf term of a pulse with phase \(\phi\).

**Q.** During a real pulse the offsets and couplings also act. Does your argument need an infinitely short pulse?

**A.** No. It needs the internal Hamiltonian \(H_0\) to commute with \(F_z\). Offsets, scalar couplings and secular dipolar couplings do. Write \(R=e^{-i\phi F_z}\). Then \(RH_0R^\dagger=H_0\), and by (2) the whole Hamiltonian during the pulse obeys

\[
H_\phi(t)=R\,H_{\phi=0}(t)\,R^\dagger .
\]

Let \(U_0(t)\) be the propagator at zero phase. Because \(R\) does not depend on time,

\[
\frac{d}{dt}\left(RU_0R^\dagger\right)
=-iRH_{\phi=0}U_0R^\dagger
=-iH_\phi\left(RU_0R^\dagger\right),
\]

where \(R^\dagger R=1\) was inserted between \(H_{\phi=0}\) and \(U_0\). At the start \(RU_0R^\dagger=1\). This is the equation and the initial value that define the propagator at phase \(\phi\), hence

\[
U_\phi=e^{-i\phi F_z}U_0e^{i\phi F_z}. \tag{3}
\]

The strength of the rf may vary in time. The same proof covers a block of several pulses and delays, provided that all pulses in the block are shifted by the same \(\phi\).

**Q.** Then what does the phase do to a coherence that goes in with order \(p\) and comes out with order \(q\)?

**A.** Apply (3) to \(\sigma^p\) and read from the inside outwards:

\[
U_\phi\sigma^pU_\phi^\dagger
=R\,U_0\left(R^\dagger\sigma^pR\right)U_0^\dagger R^\dagger
=e^{ip\phi}\,R\left(U_0\sigma^pU_0^\dagger\right)R^\dagger .
\]

The factor is \(e^{+ip\phi}\) because \(R^\dagger\) rotates through \(-\phi\). Now split the result into orders \(q\). The outer rotation multiplies each part by \(e^{-iq\phi}\), so

\[
\left(U_\phi\sigma^pU_\phi^\dagger\right)^q
=e^{-i(q-p)\phi}\left(U_0\sigma^pU_0^\dagger\right)^q. \tag{4}
\]

The phase depends on \(p\) and \(q\) through the change \(\Delta p=q-p\) alone. The size of the transfer does not depend on \(\phi\).

**Q.** I do not measure \(\sigma^q\). More pulses and delays may follow, and then I detect a signal.

**A.** Those later operations are linear in the density operator. For a fixed later sequence, write the detected signal as \(\mathcal L[\sigma]\), where \(\sigma\) is the state just after the cycled pulse and \(\mathcal L\) does not depend on \(\phi\). Let \(\rho\) be the state just before that pulse, also independent of \(\phi\). Collecting all transfers with the same change \(c\),

\[
s(\phi)=\sum_c a_c\,e^{-ic\phi},\qquad
a_c=\sum_{q-p=c}\mathcal L\!\left[\left(U_0\rho^pU_0^\dagger\right)^q\right]. \tag{5}
\]

The signal is a finite Fourier series in the pulse phase, and its harmonics are numbered by the change in coherence order. The complex \(a_c\) are signal amplitudes at zero phase.

**Q.** So I should take the Fourier coefficient by integrating over \(\phi\). But I have only a few scans.

**A.** Replace the integral by \(N\) equally spaced phases, \(\phi_k=2\pi k/N\) with \(k=0,\ldots,N-1\). Suppose you want the change \(d\). Its contribution to scan \(k\) carries the factor \(e^{-id\phi_k}\), so multiply the scan by \(e^{+id\phi_k}\) to hold that contribution steady, and average:

\[
S_N(d)=\frac1N\sum_{k=0}^{N-1}e^{id\phi_k}s(\phi_k)
=\frac1N\sum_{k=0}^{N-1}e^{2\pi idk/N}s(\phi_k). \tag{6}
\]

This is a discrete Fourier transform of the scans.

**Q.** Where is the receiver phase in that expression?

**A.** Let a receiver phase \(\phi_R\) mean multiplication of the signal by \(e^{-i\phi_R}\). Matching it to (6) requires

\[
\phi_{R,k}=-d\,\phi_k . \tag{7}
\]

With the opposite receiver convention the sign in (7) is reversed. A receiver that adds the scans instead of averaging them gives \(N\,S_N(d)\).

**Q.** You have held the wanted part steady. Why should the rest vanish? Partial cancellation would not be a selection rule.

**A.** Insert (5) into (6) and exchange the two finite sums:

\[
S_N(d)=\sum_c a_c\,
\frac1N\sum_{k=0}^{N-1}z^k,\qquad
z=e^{2\pi i(d-c)/N}.
\]

There are two cases. If \(N\) divides \(d-c\), then \(z=1\), each of the \(N\) terms is 1, and the average is 1. Otherwise \(z\ne1\), and the geometric sum is

\[
\sum_{k=0}^{N-1}z^k=\frac{1-z^N}{1-z}=0,
\]

because \(z^N=e^{2\pi i(d-c)}=1\) while the denominator is not zero. Therefore

\[
S_N(d)=\sum_{c\equiv d\;(\mathrm{mod}\;N)}a_c. \tag{8}
\]

This is the Bodenhausen–Kogler–Ernst rule. An \(N\)-step cycle with the receiver phase (7) passes the changes \(d,\ d\pm N,\ d\pm2N,\ldots\) with their full zero-phase amplitudes, and cancels the others.

**Q.** I wanted one change and you give me a whole class. Could a cleverer receiver setting separate \(d\) from \(d+N\)?

**A.** Not with the same \(N\) pulse phases. At each of them

\[
e^{-i(d+N)\phi_k}=e^{-id\phi_k}e^{-2\pi ik}=e^{-id\phi_k}.
\]

The two changes enter every scan with the same factor, so no weighting of these scans can tell them apart. This is aliasing: samples spaced by \(2\pi/N\) cannot distinguish harmonics that differ by \(N\).

**Q.** How many steps would isolate every change?

**A.** For a general pulse on \(K\) spins 1/2, both \(p\) and \(q\) lie between \(-K\) and \(K\), so \(c\) lies between \(-2K\) and \(2K\). Two of these integers differ by at most \(4K\). With \(N=4K+1\) all have different remainders; with \(N=4K\) the extreme changes \(\pm2K\) coincide.

The last pulse before detection is less demanding. We detect \(\mathrm{Tr}(F_+\sigma)\), with \(F_+=F_x+iF_y\). For one matrix element,

\[
\mathrm{Tr}\left(F_+|a\rangle\langle b|\right)=\langle b|F_+|a\rangle .
\]

This can be nonzero only if \(m_b=m_a+1\), which means \(p=-1\). Free evolution under \(H_0\) preserves the order, so the last pulse must end at \(q=-1\). Its possible changes are \(c=-1-p\), from \(-K-1\) to \(K-1\). These are \(2K+1\) consecutive integers, and \(2K+1\) steps separate them.

There \(q=-1\) is fixed, so each change also identifies the order \(p\) before the pulse. If neither order is fixed, every change except the extreme ones \(\pm2K\) belongs to several pairs of orders, and no number of steps separates these pairs. For example, the transfers \(0\to1\) and \(1\to2\) both have \(\Delta p=1\), and cycling that one pulse cannot separate them.

**Q.** Show me a case where the modulo matters.

**A.** Take two coupled spins with offsets \(8.0\times10^{-13}\) and \(-5.0\times10^{-13}\) eV and a scalar coupling \(J\,\mathbf I_1\cdot\mathbf I_2\) with \(J=4.0\times10^{-14}\) eV. These are round model parameters. Starting from \(\rho=F_z\), apply pulses of nominal flip angle 90°, 90° and 70°, with delays of 0.025 s and 0.001 s between them, and record the signal 0.032 s after the last pulse. Relaxation is left out. The pulses are finite: the rf energy is \(1.0\times10^{-10}\) eV, and with \(\hbar\) restored the last pulse lasts \(\theta\hbar/E_{\rm rf}=8.0\times10^{-6}\) s.

Only the last pulse is cycled. Signals are divided by \(\mathrm{Tr}(F_z^2)\), so they are dimensionless. Projecting the density matrix onto orders before and after that pulse, at zero phase, gives five amplitudes:

- \(p=+2\to-1\): \(a_{-3}=0.0693-0.1132i\)
- \(p=+1\to-1\): \(a_{-2}=-0.0748+0.1096i\)
- \(p=0\to-1\): \(a_{-1}=-0.2479+0.1416i\)
- \(p=-1\to-1\): \(a_0=0.1040-0.0171i\)
- \(p=-2\to-1\): \(a_{+1}=0.2693-0.0269i\)

Suppose we want what passed through double-quantum coherence, \(p=\pm2\). Its changes are \(-3\) and \(+1\), which differ by 4. A four-step cycle with \(d=+1\) keeps both, and it rejects \(-2\), \(-1\) and 0. Here the aliasing is useful: it makes a double-quantum filter that retains both signs of \(p\).

**Q.** Let me see the scans themselves add up.

**A.** By (7) the receiver phase is \(-\phi_k\). The simulated signals are:

- pulse 0°, receiver 0°: \(0.1198+0.0940i\)
- pulse 90°, receiver 270°: \(-0.1029-0.7132i\)
- pulse 180°, receiver 180°: \(-0.0614+0.0910i\)
- pulse 270°, receiver 90°: \(0.4604+0.4599i\)

Multiplying them by \(e^{i\phi_k}=1,\ i,\ -1,\ -i\) and averaging gives

\[
\begin{aligned}
\mathrm{Re}\,S_4(1)&=\tfrac14(0.1198+0.7132+0.0614+0.4599)=0.3386,\\
\mathrm{Im}\,S_4(1)&=\tfrac14(0.0940-0.1029-0.0910-0.4604)=-0.1401 .
\end{aligned}
\]

The rule predicts

\[
a_{+1}+a_{-3}=(0.2693+0.0693)-(0.0269+0.1132)i=0.3386-0.1401i .
\]

The two results agree, although one comes from scans with shifted pulses and the other from projections at zero phase.

**Q.** The second scan is much larger than the first. Is something wrong with it?

**A.** No; the harmonics happen to add there. At \(\phi=90^\circ\), series (5) reads

\[
s=a_0-ia_{+1}+ia_{-1}-a_{-2}-ia_{-3}.
\]

The imaginary parts of the five terms, in this order, are \(-0.0171\), \(-0.2693\), \(-0.2479\), \(-0.1096\) and \(-0.0693\). All have the same sign, and their sum is \(-0.7132\), as in the scan. The size of a single scan does not measure the size of the selected signal.

**Q.** Would three steps not save time?

**A.** They would pass a single-quantum contribution as well. Modulo 3, the change \(+1\) is equivalent to \(-2\), so

\[
S_3(1)=a_{+1}+a_{-2}=0.1945+0.0827i .
\]

This contains the transfer from \(p=+1\) and has lost the one from \(p=+2\). Five steps isolate the single change \(+1\) and give \(S_5(1)=0.2693-0.0269i\). That is a purer selection, but as a double-quantum filter it discards the \(p=+2\) part.

**Q.** And if I get the sign of the receiver phase wrong?

**A.** With \(\phi_R=+\phi_k\) you select \(d=-1\). In the four-step cycle the signal is then \(a_{-1}=-0.2479+0.1416i\), which comes from \(p=0\). The experiment still gives a sizeable signal, but it is not the double-quantum one. A fixed receiver selects \(d=0\), here \(a_0\).

**Q.** Most sequences have several pulses. Must I cycle all of them?

**A.** Cycle those whose changes you need to restrict. If two pulses have independent phases \(\phi\) and \(\chi\), applying (4) at each gives

\[
s(\phi,\chi)=\sum_{c,c'}a_{c,c'}\,e^{-ic\phi-ic'\chi}.
\]

Step them through \(N\) and \(N'\) values in all combinations, with receiver phase \(-d\phi-d'\chi\). The average factorizes into two geometric sums, so both \(c\equiv d\) modulo \(N\) and \(c'\equiv d'\) modulo \(N'\) must hold. The price is \(NN'\) scans.

If instead the two pulses share one phase, (3) applies to the block that contains them, and the cycle selects the net change across the block. In our example, shift the first two pulses together in four steps with \(d=2\). The initial state \(F_z\) has \(p=0\), so the net change equals the order present before the third pulse. Of the orders from \(-2\) to \(2\), those equal to 2 modulo 4 are \(+2\) and \(-2\). These are the routes kept before, and the simulated signal is again \(0.3386-0.1401i\).

**Q.** When does the rule itself fail?

**A.** It can fail when a premise behind (5) does not hold, or when the phases actually applied are not the equally spaced ones assumed in (6). One premise is that only the rf turns with \(\phi\), while the rest of the Hamiltonian commutes with \(F_z\). Add a transverse field along \(x\), fixed in the rotating frame, during the cycled pulse. It does not follow the phase shift, so (3) no longer holds. With a field energy of \(2.0\times10^{-11}\) eV, one fifth of the rf energy, the four-step cycle gives \(0.351-0.137i\). The zero-phase amplitudes, recomputed with the field present, would predict \(0.334-0.186i\). The difference has modulus 0.052, about 14% of the modulus of the prediction.

**Q.** And if the pulses are perfect but I repeat the scans too quickly?

**A.** Then the state \(\rho\) before the cycled pulse may depend on the earlier scans, and so on their phases. The coefficients \(a_c\) change from scan to scan and cannot be taken outside the sum over \(k\). As a simple model, start the first scan from \(F_z\), and each later one from half \(F_z\) plus half the final state of the previous scan. The four-step result becomes \(0.157-0.110i\) instead of \(0.339-0.140i\). The difference has modulus 0.184, about half the modulus of the correct signal. This error combines a reduced starting polarization with the memory of earlier phases, and the calculation does not separate them. A reduction common to all scans would merely rescale the \(a_c\) and leave the selection intact.

**Q.** What have you checked beyond these examples?

**A.** The accompanying program compares scan-by-scan simulation with order projection for cycles of one to seven steps and several receiver settings. It also tests the phase law (4) for a finite pulse, the independent and joint cycles, and the \(4K+1\) count for two spins, where nine steps separate all changes and eight do not. These are checks on a two-spin model without relaxation; the general statement rests on the derivation of (8).

## Computed values

The Python program itself is not reproduced here. It printed:

```
INPUTS (model parameters)
offset of spin 1: 8.0e-13 eV
offset of spin 2: -5.0e-13 eV
scalar coupling: 4.0e-14 eV
rf energy: 1.0e-10 eV
flip angles: 90, 90, 70 degrees
delays t1, middle, t2: 0.025, 0.001, 0.032 s
duration of last pulse: 8.042e-06 s
AMPLITUDES AT ZERO PHASE, last pulse (dimensionless)
order +2 to -1, change -3: +0.06929 -0.11315i, modulus 0.13268
order +1 to -1, change -2: -0.07479 +0.10956i, modulus 0.13265
order +0 to -1, change -1: -0.24794 +0.14157i, modulus 0.28552
order -1 to -1, change +0: +0.10398 -0.01709i, modulus 0.10537
order -2 to -1, change +1: +0.26928 -0.02690i, modulus 0.27062
FOUR-STEP CYCLE, selected change +1 (signals dimensionless)
pulse 0 deg, receiver 0 deg: signal +0.11982 +0.09399i, after receiver +0.11982 +0.09399i
pulse 90 deg, receiver 270 deg: signal -0.10286 -0.71317i, after receiver +0.71317 -0.10286i
pulse 180 deg, receiver 180 deg: signal -0.06145 +0.09095i, after receiver +0.06145 -0.09095i
pulse 270 deg, receiver 90 deg: signal +0.46039 +0.45987i, after receiver +0.45987 -0.46039i
AVERAGED SIGNALS (dimensionless)
N=3, selected +1, passes [-2, 1]: +0.19449 +0.08266i
N=4, selected +1, passes [-3, 1]: +0.33858 -0.14005i
N=5, selected +1, passes [1]: +0.26928 -0.02690i
N=4, selected +0, passes [0]: +0.10398 -0.01709i
N=4, selected -1, passes [-1]: -0.24794 +0.14157i
N=4, selected -2, passes [-2]: -0.07479 +0.10956i
first two pulses cycled together, N=4, net +2: +0.33858 -0.14005i
largest deviation from rule below tolerance 1e-09: True
BROKEN CONDITIONS, N=4, selected +1 (dimensionless)
static transverse energy: 2.0e-11 eV
static field: signal +0.35057 -0.13720i, rule +0.33434 -0.18635i
static field: modulus of error 0.05177
fraction of previous final state kept: 0.5
scan memory: signal +0.15716 -0.10966i, rule +0.33858 -0.14005i
scan memory: modulus of error 0.18395
all assertions hold
```
